**Deceleration gap with aperture lenses: BF₂⁺ from 15 keV to 5 keV**

**Problem**

A beam of BF₂⁺ ions enters a deceleration gap with kinetic energy K₁ = 15 keV and leaves it with K₂ = 5 keV. The gap lies between two plane electrodes a distance L = 30 mm apart, each with a round aperture centred on the beam axis. The field between the electrodes is uniform, and the space outside them is free of field.

(a) Derive the matrix M that takes the ray coordinates (x, x′) from just before the entrance aperture to just after the exit aperture.

(b) Evaluate M for the given gap.

(c) A ray enters parallel to the axis at x₀ = 4 mm. Find its position and slope at the exit, and the distance beyond the exit at which it crosses the axis.

(d) Another ray enters at the same x₀. Find the slope that it must have on entry in order to leave parallel to the axis, and its position at the exit.

(e) The beam occupies an area of 0.02 mm·rad in the (x, x′) plane at the entrance. Find the area at the exit.

**Conventions and premises**

The axis z points along the beam, x is a transverse distance from the axis, and x′ = dx/dz is the slope in radians. A prime denotes d/dz throughout. The kinetic energy on the axis is K(z), and N = √(K₂/K₁) is the ratio of exit speed to entrance speed. N is below 1 for deceleration and above 1 for acceleration.

The motion is nonrelativistic and paraxial: slopes are small, and forces are kept to first order in x and x′. Space charge is absent, and each ion keeps its charge and mass through the gap. The field changes near each aperture within a distance so short that x and K can be held constant there. Each aperture then acts as a thin lens.

**Solution**

**(a) The transfer matrix**

*Step 1: the transverse force.* In a charge-free region with axial symmetry, Gauss's law reads

(1/r) ∂(r E_r)/∂r = −∂E_z/∂z.

Near the axis the right-hand side does not depend on r to lowest order. Integration from the axis outwards gives E_r = −(r/2) dE_z/dz. An ion of charge q gains energy at the rate K′ = qE_z, so the transverse force is

F_x = −(x/2) K″.

The transverse force acts where the axial field changes, which is at the two apertures. It vanishes in the uniform field between them.

*Step 2: the aperture lens.* While an ion of mass m and speed v crosses an aperture, its transverse momentum changes by ∫F_x dt = ∫F_x dz/v. With x and v held constant, this equals −(x/2v) ΔK′, where ΔK′ is the step in K′ across the aperture. Division by the axial momentum mv, together with K = mv²/2, gives the change of slope:

Δx′ = −(x/4) ΔK′/K.

Inside the gap K′ has the constant value g = (K₂ − K₁)/L, and outside it is zero. At the entrance K′ steps from 0 to g at energy K₁. At the exit it steps from g to 0 at energy K₂. Since K₂ = N²K₁, the two changes of slope are

entrance: Δx′ = −x (N² − 1)/(4L),
exit: Δx′ = +x (N² − 1)/(4LN²).

The corresponding matrices, written row by row, are

A₁ = [ 1, 0 ; −(N² − 1)/(4L), 1 ],
A₂ = [ 1, 0 ; (N² − 1)/(4LN²), 1 ].

*Step 3: the uniform field.* Between the apertures the transverse velocity v_x is constant, while the axial speed changes from v₁ to v₂ = Nv₁. The slope v_x/v is therefore divided by N. The axial acceleration is constant, so the mean axial speed is (v₁ + v₂)/2 and the transit time is 2L/(v₁ + v₂). The transverse displacement is

Δx = v_x · 2L/(v₁ + v₂) = x′ · 2L/(1 + N),

where x′ is the slope just after the entrance lens. The matrix of the uniform field is

D = [ 1, 2L/(1 + N) ; 0, 1/N ].

*Step 4: the product.* The ray meets A₁ first, so M = A₂ D A₁. The first multiplication uses (N² − 1)/(1 + N) = N − 1:

D A₁ = [ (3 − N)/2, 2L/(1 + N) ; −(N² − 1)/(4LN), 1/N ].

Multiplication by A₂ from the left keeps the first row. The second row becomes

M₂₁ = [(N² − 1)/(4LN²)] · [(3 − N)/2 − N] = −3(N − 1)(N² − 1)/(8LN²),

M₂₂ = (N − 1)/(2N²) + 1/N.

The complete result is

M₁₁ = (3 − N)/2
M₁₂ = 2L/(1 + N)
M₂₁ = −3(N − 1)²(N + 1)/(8LN²)
M₂₂ = (3N − 1)/(2N²)

The lens matrices have determinant 1 and D has determinant 1/N, so det M = 1/N. The ion mass has cancelled. Ions of different mass but equal charge that enter with the same energy on the same ray therefore follow the same path, and the gap does not separate them by mass.

**(b) Numerical values**

The speed ratio is

N = √(5 keV / 15 keV) = 0.5774.

With L = 30 mm the elements are

M₁₁ = 1.211
M₁₂ = 38.04 mm/rad
M₂₁ = −10.57 rad/m
M₂₂ = 1.098

Their determinant is 1.732, which agrees with 1/N.

**(c) The parallel ray**

For x′ = 0 at the entrance, the first column of M gives

x₂ = M₁₁x₀ = 4.85 mm,
x₂′ = M₂₁x₀ = −42.3 mrad.

The ray leaves on the same side of the axis and heads towards it. In the field-free space beyond the exit it travels in a straight line and reaches the axis after the distance

d = −x₂/x₂′ = −M₁₁/M₂₁ = 4LN²(3 − N)/[3(N − 1)²(N + 1)] = 115 mm.

Following the ray through the elements shows where the convergence comes from. The energy gradient in the gap is g = −0.333 keV/mm.

1. The entrance aperture changes the slope by 22.2 mrad. This lens is diverging.
2. The uniform field carries the ray outwards from 4 mm to 4.85 mm. The loss of axial speed raises the slope to 38.5 mrad.
3. The exit aperture changes the slope by −80.8 mrad. This lens is converging.

The last two values add up to the exit slope of −42.3 mrad. The exit lens outweighs the outward slope for two reasons: the ray meets it farther from the axis, and the ion is slower there, so the same step in K′ bends it more.

**(d) The ray that leaves parallel**

The condition M₂₁x₀ + M₂₂x₀′ = 0 gives

x₀′ = −(M₂₁/M₂₂) x₀ = 3(N − 1)²(N + 1)x₀/[4L(3N − 1)] = 38.5 mrad.

The slope is positive because N exceeds 1/3 here. A beam that diverges from the axis with this ratio of slope to position thus leaves the gap parallel. The exit position is

x₂ = M₁₁x₀ + M₁₂x₀′ = (det M/M₂₂) x₀ = 2N x₀/(3N − 1) = 6.31 mm.

**(e) The phase-space area**

A linear map multiplies areas in the (x, x′) plane by the magnitude of its determinant. The area at the exit is therefore

0.02 mm·rad / N = 0.0346 mm·rad.

Because N = √(K₂/K₁), the product of √K and the area has the same value before and after the gap. The growth in area expresses the loss of axial speed at unchanged transverse phase space.

**Independent check of the focusing terms**

The first column of M can be obtained without treating the apertures as separate lenses. The transverse equation of motion is mv d(vx′)/dz = −(x/2)K″. With K = mv²/2 and mvv′ = K′ it becomes the paraxial ray equation

x″ + (1/2)(K′/K) x′ + (1/4)(K″/K) x = 0.

Let k = K/K₁ and x = R k^(−1/4). The terms in R′ and K″ cancel, which leaves

R″ = −(3/16)(K′/K)² R.

This equation contains no K″, so R and R′ stay continuous when K′ jumps at an aperture. In the gap k varies linearly with z, and the equation becomes

d²R/dk² = −3R/(16k²).

Its independent solutions are k^(1/4) and k^(3/4). A parallel ray of unit height starts with R = 1 and dR/dk = 0 at k = 1, which selects

R = (3k^(1/4) − k^(3/4))/2.

At the exit k = N², so x = R/√N = (3 − N)/2, in agreement with M₁₁. Beyond the exit K′ = 0, so the slope is x′ = R′/√N with R′ = [(N² − 1)/L] dR/dk. This gives

x′ = −3(N − 1)²(N + 1)/(8LN²),

in agreement with M₂₁.

**Sign of the focusing**

M₂₁ contains the square (N − 1)² and is negative for every positive N other than 1. Whether a parallel beam converges after the exit then depends on the sign of M₁₁:

- For N < 3, M₁₁ is positive and the beam leaves converging. This covers every deceleration, and acceleration up to K₂ = 9K₁.
- For N = 3, the rays reach the axis at the exit plane.
- For N > 3, the rays have crossed the axis inside the gap and leave diverging.

The apertures are essential to this result. The uniform field alone has the matrix D, whose lower left element is zero, so it leaves a parallel beam parallel.